# Average interaction of two induced dipoles in a rapidly rotating field: test program

```python
"""
Result under test: two equal induced dipoles in a field of constant magnitude
E0 rotating rapidly about the axis n interact, on average, with
    U_rot = -1/2 * U_par,   U_par = C (1 - 3 cos^2 theta) / r^3,
where U_par belongs to a field along n inducing the same rms dipole p0.
    C = p0^2/(4 pi eps_m),  p0 = 4 pi eps_m a^3 |K| E0
    a: sphere radius, r: centre distance, theta: angle between r and n (z axis)
    eps_m: real permittivity of the liquid, K: complex polarization factor
Time factor exp(-i omega t); complex permittivity eps + i sigma/omega.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import factorial, lpmv

# ---------- rough typical parameters: polystyrene-like spheres in water ----------
radius = 0.5e-6
distance = 1.5e-6
field = 5.0e4
frequency = 1.0e7
temperature = 298.15
eps_rel_particle, eps_rel_liquid = 2.5, 78.0
sigma_particle, sigma_liquid = 4.0e-3, 1.0e-3
viscosity = 0.9e-3
electrode_gap = 100e-6
heat_conductivity = 0.6
ion_diffusion = 2.0e-9

omega = 2 * np.pi * frequency
kT = sc.k * temperature
eps_m = eps_rel_liquid * sc.epsilon_0
eps_p_complex = eps_rel_particle * sc.epsilon_0 + 1j * sigma_particle / omega
eps_m_complex = eps_m + 1j * sigma_liquid / omega
K = (eps_p_complex - eps_m_complex) / (eps_p_complex + 2 * eps_m_complex)
K_dc = (sigma_particle - sigma_liquid) / (sigma_particle + 2 * sigma_liquid)
p0 = 4 * np.pi * eps_m * radius**3 * abs(K) * field
C = p0**2 / (4 * np.pi * eps_m)
energy_unit = C / distance**3

# Polarization factor from matching potential and complex current at the surface.
# Inside: -A r cos; outside: (-r + B/r^2) cos, unit radius and unit field.
ratio_eps = eps_p_complex / eps_m_complex
matching = np.array([[1, 1], [ratio_eps, -2]], dtype=complex)
A_in, B_out = np.linalg.solve(matching, np.array([1, 1], dtype=complex))
assert abs(B_out - K) < 1e-12


# ---------- dipoles made of point charges: Coulomb energy and force ----------
def charge_pairs(separation, dip1, dip2):
    """Energy, and force on dipole 1 at `separation` from dipole 2 at origin."""
    charge = p0 / (1e-3 * np.linalg.norm(separation))
    energy, force = 0.0, np.zeros(3)
    for s1 in (1, -1):
        for s2 in (1, -1):
            d = separation + (s1 * dip1 - s2 * dip2) / (2 * charge)
            dist = np.linalg.norm(d)
            strength = s1 * s2 * charge**2 / (4 * np.pi * eps_m)
            energy += strength / dist
            force += strength * d / dist**3
    return energy, force


def average_over_turn(separation, polarization, lag=0.0):
    """Average for complex field amplitude E0*polarization; lag is for dipole 2."""
    amplitude = 4 * np.pi * eps_m * radius**3 * K * field * polarization
    energies, forces = [], []
    for phase in 2 * np.pi * np.arange(24) / 24:
        dip1 = np.real(amplitude * np.exp(-1j * phase))
        dip2 = np.real(amplitude * np.exp(-1j * (phase - lag)))
        e, f = charge_pairs(separation, dip1, dip2)
        energies.append(e)
        forces.append(f)
    return np.mean(energies), np.mean(forces, axis=0)


rotating = np.array([1, 1j, 0])
along_axis = np.array([0, 0, np.sqrt(2)])
force_unit = C / distance**4
worst_energy = worst_force = 0.0
azimuth = 0.4
for theta in (0.0, 0.5, 1.0, np.pi / 2):
    c, s = np.cos(theta), np.sin(theta)
    e_r = np.array([s * np.cos(azimuth), s * np.sin(azimuth), c])
    e_theta = np.array([c * np.cos(azimuth), c * np.sin(azimuth), -s])
    sep = distance * e_r
    U_rot, F_rot = average_over_turn(sep, rotating)
    U_ac, F_ac = average_over_turn(sep, along_axis)
    U_static, F_static = charge_pairs(sep, *(2 * [np.array([0, 0, p0])]))
    U_formula = energy_unit * (3 * c**2 - 1) / 2
    F_formula = force_unit * (1.5 * (3 * c**2 - 1) * e_r + 3 * s * c * e_theta)
    for reference in (U_formula, -U_ac / 2, -U_static / 2):
        worst_energy = max(worst_energy, abs(U_rot - reference) / energy_unit)
    for reference in (F_formula, -F_ac / 2, -F_static / 2):
        gap = np.linalg.norm(F_rot - reference) / force_unit
        worst_force = max(worst_force, gap)
    # different phase lags: both energies and forces only gain cos(lag)
    U_lag, F_lag = average_over_turn(sep, rotating, lag=0.7)
    assert abs(U_lag - np.cos(0.7) * U_formula) < 1e-4 * energy_unit
    assert np.linalg.norm(F_lag - np.cos(0.7) * F_formula) < 1e-4 * force_unit
    # energies for three perpendicular dipole directions add to zero
    trace = sum(charge_pairs(sep, p0 * ax, p0 * ax)[0] for ax in np.eye(3))
    assert abs(trace) < 1e-4 * energy_unit
# finite charge spacing 1e-3 r leaves relative errors of order 1e-6 to 1e-5
assert worst_energy < 1e-4 and worst_force < 1e-4


# ---------- rapid rotation: overdamped paths in scaled units ----------
def dipole_force(sep, dip):
    dist = np.linalg.norm(sep)
    u = sep / dist
    pu = dip @ u
    return 3 * (2 * pu * dip + (dip @ dip) * u - 5 * pu**2 * u) / dist**4


test_sep = distance * np.array([0.48, 0.64, 0.6])
test_dip = p0 * np.array([0.6, 0.0, 0.8])
direct = charge_pairs(test_sep, test_dip, test_dip)[1]
scaled = dipole_force(test_sep / distance, test_dip / p0) * force_unit
assert np.linalg.norm(direct - scaled) < 1e-4 * force_unit

duration = 0.05
times = np.linspace(0, duration, 2001)
start = np.array([0.8, 0.0, 0.6])
axis = np.array([0.0, 0.0, 1.0])
options = dict(t_eval=times, method="DOP853", rtol=1e-9, atol=1e-11)
mean_path = solve_ivp(lambda t, y: -0.5 * dipole_force(y, axis),
                      (0, duration), start, **options).y


def path_error(turns):
    rate = 2 * np.pi * turns / duration

    def velocity(t, y):
        return dipole_force(y, np.array([np.cos(rate * t), np.sin(rate * t), 0]))
    path = solve_ivp(velocity, (0, duration), start,
                     max_step=duration / turns / 8, **options).y
    return np.max(np.linalg.norm(path - mean_path, axis=0))


error_slow, error_fast = path_error(10), path_error(100)
assert 7 < error_slow / error_fast < 14
path_length = np.linalg.norm(mean_path[:, -1] - start)
assert error_fast < 0.01 * path_length


# ---------- two lossless dielectric spheres with all multipoles ----------
def translation(n, l, m, R):
    """Outgoing multipole n at z = R seen as regular multipole l at origin."""
    return ((-1.0)**(n + m) * factorial(n + l)
            / (factorial(n - m) * factorial(l + m)) / R**(n + l + 1))


rho, z, R = 0.5, 0.3, 3.0
r1, r2 = np.hypot(rho, z), np.hypot(rho, z - R)
for m in (0, 1):
    for n in (1, 2, 3):
        left = lpmv(m, n, (z - R) / r2) / r2**(n + 1)
        right = sum(translation(n, l, m, R) * r1**l * lpmv(m, l, z / r1)
                    for l in range(m, 40))
        assert abs(left - right) < 1e-10


def pair_energy(m, R, orders=14):
    """Energy / (4 pi eps_m a^3 E^2), R = r/a; m=0: field along r, m=1: across."""
    e = eps_rel_particle / eps_rel_liquid
    matrix, source = np.eye(orders), np.zeros(orders)
    for l in range(1, orders + 1):
        factor = l * (e - 1) / (l * e + l + 1)
        for n in range(1, orders + 1):
            mirror = (-1.0)**(n + 1)
            matrix[l - 1, n - 1] += factor * mirror * translation(n, l, m, R)
    K_real = (e - 1) / (e + 2)
    source[0] = K_real
    return -(np.linalg.solve(matrix, source)[0] - K_real)


K_lossless = ((eps_rel_particle - eps_rel_liquid)
              / (eps_rel_particle + 2 * eps_rel_liquid))
far = 12.0
leading_far = K_lossless**2 / far**3
assert abs(pair_energy(0, far) / (-2 * leading_far) - 1) < 2e-3
assert abs(pair_energy(1, far) / leading_far - 1) < 2e-3
ratio_far = pair_energy(1, far) / pair_energy(0, far)
ratio_mid = pair_energy(1, 6.0) / pair_energy(0, 6.0)
assert abs(ratio_far + 0.5) < 1e-3
assert 7.3 < (ratio_mid + 0.5) / (ratio_far + 0.5) < 8.7

R_example = distance / radius
full_along, full_across = pair_energy(0, R_example), pair_energy(1, R_example)
assert abs(full_along / pair_energy(0, R_example, 8) - 1) < 1e-5
leading = K_lossless**2 / R_example**3
ratio_axis_pair = full_across / full_along
ratio_plane_pair = 0.5 * (full_along + full_across) / full_across

# ---------- neglected effects for the example ----------
x = (radius / distance)**3
p_radial, p_tangent = K / (1 - 2 * K * x), K / (1 + K * x)
mean_tangential = 6 * 0.5 * np.real(p_radial * np.conj(1j * p_tangent))
mean_radial = 3 * 0.5 * (abs(p_tangent)**2 - 2 * abs(p_radial)**2)
tangential_percent = 100 * abs(mean_tangential / mean_radial)
drag = 6 * np.pi * viscosity * radius
plane_force = 1.5 * force_unit
drift = plane_force / drag
spin = eps_m * abs(K.imag) * field**2 / (2 * viscosity)
spin_flow = spin * radius**3 / distance**2
step_drift = 2 * drift / frequency
step_brownian = np.sqrt(4 * kT / drag / frequency)
assert step_drift < 1e-3 * distance and step_brownian < 1e-3 * distance
heating = sigma_liquid * field**2 * electrode_gap**2 / (8 * heat_conductivity)
screening = np.sqrt(eps_m * ion_diffusion / sigma_liquid)
wavelength = sc.c / (frequency * np.sqrt(eps_rel_liquid))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("sphere radius a", radius * 1e6, "um")
show("centre distance r", distance * 1e6, "um")
show("field magnitude E0", field / 1e3, "V/mm")
show("frequency", frequency / 1e6, "MHz")
show("temperature", temperature, "K", 5)
show("relative permittivity, particle", eps_rel_particle)
show("relative permittivity, liquid", eps_rel_liquid)
show("conductivity, particle", sigma_particle * 1e3, "mS/m")
show("conductivity, liquid", sigma_liquid * 1e3, "mS/m")
show("viscosity", viscosity * 1e3, "mPa s")
show("electrode gap", electrode_gap * 1e6, "um")
show("heat conductivity of liquid", heat_conductivity, "W/(m K)")
show("ion diffusion coefficient", ion_diffusion, "m2/s")
print("RESULTS")
show("Re K", K.real)
show("Im K", K.imag)
show("|K|^2", abs(K)**2)
show("dipole p0", p0, "C m")
show("kT", kT, "J")
show("energy scale C/r^3", energy_unit, "J")
show("energy scale C/r^3", energy_unit / kT, "kT")
for name, cos2 in (("axis pair", 1.0), ("in-plane pair", 0.0)):
    U_parallel = energy_unit * (1 - 3 * cos2)
    show(name + ", field along n", U_parallel / kT, "kT")
    show(name + ", rotating field", -U_parallel / 2 / kT, "kT")
    show(name + ", rotating field", -U_parallel / 2, "J")
show("angle of zero energy", np.degrees(np.arccos(1 / np.sqrt(3))), "deg")
show("K in a true dc field, if conductivities stay the same", K_dc)
show("rotating / true dc energy", -0.5 * abs(K)**2 / K_dc**2)
print("TESTS")
show("largest energy mismatch / (C/r^3)", worst_energy, "", 2)
show("largest force mismatch / (C/r^4)", worst_force, "", 2)
show("path error, 10 turns / initial distance", error_slow, "", 3)
show("path error, 100 turns / initial distance", error_fast, "", 3)
show("two-sphere energy ratio at r = 12a", ratio_far, "", 5)
show("two-sphere energy ratio at r = 6a", ratio_mid, "", 5)
print("NEGLECTED EFFECTS AT THE EXAMPLE'S DISTANCE")
show("full/leading energy, field along r", full_along / (-2 * leading))
show("full/leading energy, field across r", full_across / leading)
show("full energy ratio, axis pair", ratio_axis_pair)
show("full energy ratio, in-plane pair", ratio_plane_pair)
show("tangential/radial force from losses, dipoles only", tangential_percent, "%", 2)
show("drift speed per sphere from leading force, in plane", drift * 1e6, "um/s", 3)
show("particle spin rate", spin, "rad/s", 3)
show("flow speed from neighbour's spin", spin_flow * 1e6, "um/s", 3)
show("relative drift per turn", step_drift * 1e9, "nm", 2)
show("relative Brownian step per turn, along one axis, no inertia", step_brownian * 1e9, "nm", 2)
show("Joule heating of the gap", heating * 1e3, "mK", 2)
show("ionic screening length", screening * 1e9, "nm", 2)
show("wavelength in liquid", wavelength, "m", 2)
print("all tests passed")
```

Printed output:

```
INPUTS (rough typical values)
sphere radius a: 0.5 um
centre distance r: 1.5 um
field magnitude E0: 50 V/mm
frequency: 10 MHz
temperature: 298.15 K
relative permittivity, particle: 2.5
relative permittivity, liquid: 78
conductivity, particle: 4 mS/m
conductivity, liquid: 1 mS/m
viscosity: 0.9 mPa s
electrode gap: 100 um
heat conductivity of liquid: 0.6 W/(m K)
ion diffusion coefficient: 2e-09 m2/s
RESULTS
Re K: -0.4718
Im K: 0.06613
|K|^2: 0.227
dipole p0: 2.584e-23 C m
kT: 4.116e-21 J
energy scale C/r^3: 2.28e-20 J
energy scale C/r^3: 5.539 kT
axis pair, field along n: -11.08 kT
axis pair, rotating field: 5.539 kT
axis pair, rotating field: 2.28e-20 J
in-plane pair, field along n: 5.539 kT
in-plane pair, rotating field: -2.77 kT
in-plane pair, rotating field: -1.14e-20 J
angle of zero energy: 54.74 deg
K in a true dc field, if conductivities stay the same: 0.5
rotating / true dc energy: -0.454
TESTS
largest energy mismatch / (C/r^3): 2.2e-06
largest force mismatch / (C/r^4): 1.1e-05
path error, 10 turns / initial distance: 0.00252
path error, 100 turns / initial distance: 0.000254
two-sphere energy ratio at r = 12a: -0.50042
two-sphere energy ratio at r = 6a: -0.50364
NEGLECTED EFFECTS AT THE EXAMPLE'S DISTANCE
full/leading energy, field along r: 0.9524
full/leading energy, field across r: 1.029
full energy ratio, axis pair: -0.5401
full energy ratio, in-plane pair: -0.4258
tangential/radial force from losses, dipoles only: 1.7 %
drift speed per sphere from leading force, in plane: 2.69 um/s
particle spin rate: 63.4 rad/s
flow speed from neighbour's spin: 3.52 um/s
relative drift per turn: 0.00054 nm
relative Brownian step per turn, along one axis, no inertia: 0.44 nm
Joule heating of the gap: 5.2 mK
ionic screening length: 37 nm
wavelength in liquid: 3.4 m
all tests passed
```
